# Antiferromagnetic exchange and the singlet–triplet splitting of a half-filled Hubbard dimer

Put one electron on each of two sites, both with spin up, and let each site have a single orbital. Neither electron can hop, because the orbital it would enter already holds an electron of the same spin. Now turn one spin over. Either electron can hop, and the site it reaches is then doubly occupied, at the cost of a repulsion energy $U$. If $U$ is large the electron cannot stay there, but a brief visit still lowers the energy, as any coupling to a higher level lowers the level below it. Antiparallel spins have access to this lowering and parallel spins do not. The interaction between the spins therefore comes from hopping and charge repulsion, with no magnetic force between them.

To find its size and its form, write the Hamiltonian of the pair as

$$H=T+U\sum_{i=1,2}n_{i\uparrow}n_{i\downarrow},\qquad T=-t\sum_\sigma\left(c^\dagger_{1\sigma}c_{2\sigma}+c^\dagger_{2\sigma}c_{1\sigma}\right).$$

Here $c^\dagger_{i\sigma}$ creates an electron of spin $\sigma$ on site $i$, $n_{i\sigma}=c^\dagger_{i\sigma}c_{i\sigma}$, and $n_i=n_{i\uparrow}+n_{i\downarrow}$. The hopping $t$ is real, $U$ is positive, and the common site energy is set to zero. Half filling means two electrons. Strong interaction means $|t|\ll U$.

There are six two-electron states. Four have one electron per site and are called covalent; without hopping their energy is zero. Two are ionic, with energy $U$:

$$|D_1\rangle=c^\dagger_{1\uparrow}c^\dagger_{1\downarrow}|0\rangle,\qquad |D_2\rangle=c^\dagger_{2\uparrow}c^\dagger_{2\downarrow}|0\rangle .$$

Fix the signs of the two antiparallel covalent states by

$$|{\uparrow\downarrow}\rangle=c^\dagger_{1\uparrow}c^\dagger_{2\downarrow}|0\rangle,\qquad |{\downarrow\uparrow}\rangle=c^\dagger_{1\downarrow}c^\dagger_{2\uparrow}|0\rangle .$$

In the first of these, the down electron can hop to site 1 or the up electron to site 2. The two processes give

$$c^\dagger_{1\downarrow}c_{2\downarrow}c^\dagger_{1\uparrow}c^\dagger_{2\downarrow}|0\rangle=-c^\dagger_{1\downarrow}c^\dagger_{1\uparrow}|0\rangle=|D_1\rangle,$$

$$c^\dagger_{2\uparrow}c_{1\uparrow}c^\dagger_{1\uparrow}c^\dagger_{2\downarrow}|0\rangle=c^\dagger_{2\uparrow}c^\dagger_{2\downarrow}|0\rangle=|D_2\rangle .$$

In the first line, moving $c_{2\downarrow}$ past $c^\dagger_{1\uparrow}$ gives one minus sign, and reordering the two remaining creation operators gives another. For $|{\downarrow\uparrow}\rangle$ the spin labels are interchanged, which reverses the order of the creation operators in each ionic state and so changes both signs. Hence

$$T|{\uparrow\downarrow}\rangle=-t\left(|D_1\rangle+|D_2\rangle\right),\qquad T|{\downarrow\uparrow}\rangle=+t\left(|D_1\rangle+|D_2\rangle\right).$$

The sum of the two covalent states cannot hop, while their difference hops more strongly than either alone. With

$$|s\rangle=\frac{|{\uparrow\downarrow}\rangle-|{\downarrow\uparrow}\rangle}{\sqrt2},\quad |t_0\rangle=\frac{|{\uparrow\downarrow}\rangle+|{\downarrow\uparrow}\rangle}{\sqrt2},\quad |D_+\rangle=\frac{|D_1\rangle+|D_2\rangle}{\sqrt2},$$

the result is

$$T|s\rangle=-2t\,|D_+\rangle,\qquad T|t_0\rangle=0 .$$

The state $|s\rangle$ is the spin singlet. The state $|t_0\rangle$ belongs to the triplet, together with the two parallel states, and all three are blocked. So antiparallel spin projections alone do not guarantee the energy gain; only the singlet component of a state contributes to it. The product state $|{\uparrow\downarrow}\rangle$ is half singlet and half triplet in weight, and its hopping amplitude has magnitude $\sqrt2\,|t|$, against $2|t|$ for the singlet.

The same conclusion can be put as an operator acting on the spins. Let $P$ project on the covalent states and $Q$ on the ionic ones. One hop turns a covalent state into an ionic one and an ionic state into a covalent one, so $PTP=0$ and $QTQ=0$. For an eigenstate $\psi$ of energy $E$, the two projections of $H\psi=E\psi$ are

$$E\,P\psi=PTQ\,\psi,\qquad (E-U)\,Q\psi=QTP\,\psi .$$

For $E\ne U$ the second equation gives $Q\psi$. Putting it into the first yields

$$E\,P\psi=\frac{1}{E-U}\,PTQTP\,\psi=\frac{1}{E-U}\,PT^2P\,\psi .$$

The last step holds because $PT^2P=PT(P+Q)TP$ and $PTP=0$. No approximation has been made yet.

To evaluate $PT^2P$, write $A=\sum_\sigma c^\dagger_{1\sigma}c_{2\sigma}$, so that $T=-t(A+A^\dagger)$. The terms $A^2$ and $(A^\dagger)^2$ move two electrons in the same direction and cannot connect states with one electron per site. There remains

$$PT^2P=t^2P\left(AA^\dagger+A^\dagger A\right)P .$$

In the first product, $c_{1\sigma'}$ is moved to the left past two operators of site 2. The two sign changes cancel, and then the anticommutator on site 2 is used:

$$\begin{aligned}AA^\dagger&=\sum_{\sigma\sigma'}c^\dagger_{1\sigma}c_{2\sigma}c^\dagger_{2\sigma'}c_{1\sigma'}
=\sum_{\sigma\sigma'}c^\dagger_{1\sigma}c_{1\sigma'}c_{2\sigma}c^\dagger_{2\sigma'}\\
&=\sum_{\sigma\sigma'}c^\dagger_{1\sigma}c_{1\sigma'}\left(\delta_{\sigma\sigma'}-c^\dagger_{2\sigma'}c_{2\sigma}\right)=n_1-X,\end{aligned}$$

$$X=\sum_{\sigma\sigma'}c^\dagger_{1\sigma}c_{1\sigma'}c^\dagger_{2\sigma'}c_{2\sigma}.$$

Interchanging the sites gives $A^\dagger A=n_2-X$, since $X$ is unchanged by that interchange once the summation labels are renamed.

The four terms of $X$ are spin operators. Take spins in units of $\hbar$, with $S_i^z=(n_{i\uparrow}-n_{i\downarrow})/2$, $S_i^+=c^\dagger_{i\uparrow}c_{i\downarrow}$ and $S_i^-=(S_i^+)^\dagger$. Then

$$X=n_{1\uparrow}n_{2\uparrow}+n_{1\downarrow}n_{2\downarrow}+S_1^+S_2^-+S_1^-S_2^+ .$$

Substituting $n_{i\uparrow}=n_i/2+S_i^z$ and $n_{i\downarrow}=n_i/2-S_i^z$ turns the first two terms into $n_1n_2/2+2S_1^zS_2^z$, because the cross terms cancel. The last two equal $2(S_1^xS_2^x+S_1^yS_2^y)$. On covalent states $n_1=n_2=1$, so $X=\tfrac12+2\mathbf S_1\cdot\mathbf S_2$ and

$$PT^2P=t^2(2-2X)=t^2\left(1-4\,\mathbf S_1\cdot\mathbf S_2\right).$$

For the low-lying states $|E|\ll U$, and the denominator $E-U$ may be replaced by $-U$. The equation for $P\psi$ then becomes an ordinary eigenvalue equation with the effective Hamiltonian

$$H_{\rm eff}=-\frac{PT^2P}{U}=J_0\left(\mathbf S_1\cdot\mathbf S_2-\tfrac14\right),\qquad J_0=\frac{4t^2}{U}.$$

The positive coefficient makes the coupling antiferromagnetic, whatever the sign of $t$. For total spin $S$,

$$\mathbf S_1\cdot\mathbf S_2=\tfrac12\left[S(S+1)-\tfrac32\right],$$

which is $-\tfrac34$ for the singlet and $+\tfrac14$ for the triplet. The energies are therefore

$$E_S=-\frac{4t^2}{U},\qquad E_T=0,\qquad E_T-E_S=J_0 .$$

The splitting equals the coefficient of $\mathbf S_1\cdot\mathbf S_2$. If the interaction is instead written as $2J'\,\mathbf S_1\cdot\mathbf S_2$, the splitting is $2J'$, so a quoted exchange constant needs its convention. The constant $-J_0/4$ does not affect the splitting, but it keeps the triplet at zero, as Pauli blocking requires.

Keeping $E$ in the denominator gives the exact levels of the dimer. In the triplet $PT^2P=0$, so $E=0$. In the singlet $PT^2P=4t^2$, so

$$E(E-U)=4t^2,\qquad E=\frac{U\pm\sqrt{U^2+16t^2}}{2}.$$

The lower root is the ground state, and the exact splitting $J=E_T-E_S$ is

$$J=\frac{\sqrt{U^2+16t^2}-U}{2}.$$

The excluded case $E=U$ is the odd ionic state $(|D_1\rangle-|D_2\rangle)/\sqrt2$. The hops out of its two parts cancel, since $|D_1\rangle$ and $|D_2\rangle$ couple to $|s\rangle$ with equal amplitude.

Setting $E=-J$ in the singlet equation gives the error of the second-order result in closed form:

$$J(J+U)=4t^2\quad\Longrightarrow\quad J_0-J=\frac{J^2}{U},\qquad \frac{J_0-J}{J}=\frac JU .$$

For nonzero $t$ the second-order formula therefore overestimates the splitting. The reason is visible in the denominator: the virtual state lies above the ground state by $U+J$, not by $U$. With $x=t/U$, the expansion $\sqrt{1+16x^2}=1+8x^2-32x^4+\dots$ gives

$$J=\frac{4t^2}{U}-\frac{16t^4}{U^3}+\dots$$

The size of the error, relative to the exact splitting, is as follows.

| $t/U$ | $J_0/U$ | $J/U$ | overestimate |
|---|---|---|---|
| 0.05 | 0.0100 | 0.0099 | 1.0% |
| 0.10 | 0.0400 | 0.0385 | 3.9% |
| 0.175 | 0.1225 | 0.1103 | 11% |
| 0.30 | 0.360 | 0.281 | 28% |

In the opposite limit, $U\ll|t|$, the exact result becomes $J\simeq2|t|-U/2$, whereas $4t^2/U$ diverges. At $U=0$ the singlet has both electrons in the bonding orbital, at energy $-2|t|$. The triplet has one bonding and one antibonding electron, with total energy zero. The splitting is then an orbital energy, and a description by two localized spins has lost its basis.

How far the electrons are from being pure spins is measured by the ionic weight $w$ of the ground state. Write this state as $a|s\rangle+b|D_+\rangle$. Its covalent component obeys $-Ja=-2tb$, so $b/a=J/(2t)$ and

$$w=\frac{J^2}{J^2+4t^2}=\frac{J^2}{J^2+J(J+U)}=\frac{J}{U+2J}.$$

The second form uses $4t^2=J(J+U)$. The weight tends to $4t^2/U^2$ at strong coupling and to one half at $U=0$. At strong coupling $b\simeq2t/U$ and $a\simeq1$, so the hopping energy is $-4tab\simeq-8t^2/U=-2J_0$, while the repulsion costs $Ub^2\simeq J_0$. The singlet is thus lower because it gains hopping energy, of which half is paid back in repulsion in this limit.

For a numerical case take a vanadium pair in the insulating, dimerized phase of VO$_2$, an oxide studied for switching devices. Rough values are $t=0.7$ eV, $U=4$ eV and a pair spacing of 0.26 nm. Then $t/U=0.175$, which is only moderately small. Second order gives

$$J_0=\frac{4(0.70)^2}{4.0}\ \text{eV}=0.49\ \text{eV},$$

and the exact dimer formula gives

$$J=\frac{\sqrt{16+7.84}-4}{2}\ \text{eV}=0.441\ \text{eV},$$

or $J/k_B\approx5100$ K. The difference is 0.049 eV, 11% of the exact value. The ionic weight is $0.441/(4+0.883)=9.0\%$. The six levels lie at $-0.441$ eV (singlet), $0$ (triplet, three states), $4.0$ eV and $4.441$ eV (the first purely ionic, the second mainly so). The spin states remain well separated from the ionic ones, although the spins are noticeably dressed by charge motion.

The model leaves out the repulsion $V$ between electrons on different sites and their direct exchange $K$. The repulsion $Vn_1n_2$ raises the covalent states by $V$ and leaves the ionic states alone. The direct-exchange term is

$$K\sum_{\sigma\sigma'}c^\dagger_{1\sigma}c^\dagger_{2\sigma'}c_{1\sigma'}c_{2\sigma}=-KX .$$

On covalent states this is $-K(\tfrac12+2\mathbf S_1\cdot\mathbf S_2)$, which equals $-K$ in the triplet and $+K$ in the singlet. The same integral also transfers a pair of electrons from one site to the other, which raises $|D_+\rangle$ by $K$. The triplet energy is then $V-K$. The singlet energy is the lower eigenvalue of

$$\begin{pmatrix}V+K&-2t\\-2t&U+K\end{pmatrix},$$

and subtraction gives

$$J=\sqrt{\left(\frac{U-V}{2}\right)^2+4t^2}-\frac{U-V}{2}-2K .$$

Intersite repulsion strengthens the antiferromagnetic splitting by making the virtual state cheaper; positive direct exchange weakens it. With the rough value $V=0.5$ eV and $K=0$, $J$ rises from 0.441 to 0.491 eV. With $K=0.02$ eV and $V=0$ it falls to 0.401 eV. The first value is close to $J_0=0.490$ eV by a coincidence of parameters. For $K=0$ the singlet condition is $J(J+U-V)=4t^2$, which gives $J=J_0$ when $V=J_0$, and the chosen $V$ is close to that.

An electric field along the pair makes the site energies differ by $D$. With the term $D(n_1-n_2)/2$ the covalent states do not move, while the ionic states go to $U+D$ and $U-D$. The singlet couples to each with amplitude $-\sqrt2\,t$, so second order gives

$$J\simeq\frac{2t^2}{U+D}+\frac{2t^2}{U-D}=\frac{4t^2U}{U^2-D^2}.$$

This requires $|D|<U$ and $|t|\ll U-|D|$. Close to $|D|=U$ one ionic state becomes degenerate with the covalent states, and the spin description fails. For small $D$ and any $t/U$, keep the energy $-J$ in the denominators:

$$J=\frac{4t^2(U+J)}{(U+J)^2-D^2}\quad\Longrightarrow\quad J(U+J)\simeq4t^2\left[1+\frac{D^2}{(U+J)^2}\right].$$

A small change $\delta J$ alters the left side by $(U+2J)\,\delta J$. In the correction on the right, $4t^2$ may be replaced by $J(U+J)$. Therefore

$$\frac{\delta J}{J}\simeq\frac{D^2}{(U+J)(U+2J)} .$$

A field of 1 MV/cm, which is 0.1 V/nm, gives $D=0.026$ eV over 0.26 nm. The relative change of $J$ is then $3.1\times10^{-5}$. In this model such a field leaves the exchange practically unchanged. The estimate takes the insulating phase as given and does not show that a real film would withstand the field.

Two further assumptions are that the pair is isolated and that each site has one orbital. For the first, place two such pairs in a row, with hopping 0.2 eV between the inner sites and the other parameters unchanged. Numerical diagonalization of this four-site Hamiltonian gives a lowest singlet–triplet gap of 0.431 eV, about 2% below that of the isolated pair. In a longer row the inner pairs have two neighbours, so this figure is not the gap of a long row.

For the second, give each site an upper orbital, higher by $\Delta_c$, whose electrons do not hop. Let the Hund coupling be $J_H=0.7$ eV, and take the rotationally invariant interaction, in which two parallel spins in different orbitals of one site repel with energy $W=U-3J_H=1.9$ eV. A triplet with one electron in an upper orbital is not blocked. The other electron can hop onto the same site, since it enters a different orbital. Its two positions have energies $\Delta_c$ and $\Delta_c+W$ and are coupled by $-t$, so the lower level is

$$E_{\rm mix}=\Delta_c-\frac{\sqrt{W^2+4t^2}-W}{2}=\Delta_c-0.23\ \text{eV}.$$

The triplet of the one-orbital model stays at zero. It is the lowest triplet only if $\Delta_c$ exceeds 0.23 eV. For $\Delta_c=0.5$ eV the mixed triplet lies at $+0.27$ eV, and numerical diagonalization of the two-orbital pair gives a splitting of 0.450 eV. It is slightly above 0.441 eV because, on a doubly occupied site, the Hund interaction also transfers the pair between the two orbitals, which lowers the virtual state. For $\Delta_c=0.1$ eV the mixed triplet lies at $-0.13$ eV and the gap drops to 0.321 eV. That gap is no longer the exchange splitting derived above. The threshold of 0.23 eV rests on the upper orbital not hopping. If it hops between the sites with amplitude $t'$, the lowest mixed triplet is given by the same formula with $|t|+|t'|$ in place of $t$, and the threshold rises to 0.36 eV for $t'=0.2$ eV and to 0.50 eV for $t'=0.4$ eV. Whether a given $\Delta_c$ is large enough therefore depends on the hopping of the upper orbital as well.

Set beside real VO$_2$, these are energies of a model pair with rough parameters, not measured gaps. The hopping here is direct between the two metal sites, so the mechanism is strictly kinetic exchange. The name superexchange is also used when an anion lies between the metal sites; $t$ is then an effective hopping, and further processes through the anion would need their own derivation. The real material turns metallic at roughly 340 K, far below $J/k_B$. At 300 K an isolated model pair is in its triplet with probability

$$\frac{3e^{-J/k_BT}}{1+3e^{-J/k_BT}}\approx1.2\times10^{-7},$$

so thermal breaking of rigid singlets does not account for switching in this model. The assumption that fails most plainly at the transition is the fixed lattice, because the pairing of the vanadium atoms is itself lost. If the hopping in the model falls from 0.7 to 0.4 eV with $U$ held at 4 eV, the table row for $t/U=0.10$ gives $J=0.0385\times4\ \text{eV}=0.15$ eV, about a third of the paired value. This assumed loss of hopping thus changes the exchange far more than the field considered above. A theory of the switching would need the lattice motion and the metallic state, which a two-site model does not contain.
